# The Cowan–Griffin scalar radial equation

## Conventions and result

For $l\ge1$ the Dirac equation splits a shell $nl$ into two levels, with total angular momentum $j=l\pm\frac12$. The Cowan–Griffin equation replaces them with one energy and one radial function.

We use Hartree atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$, so the speed of light is $c=1/\alpha$, with $\alpha$ the fine-structure constant. One electron has the potential energy $V(r)$, and its energy $E$ excludes the rest energy. A prime means $d/dr$. Define the mass factor

$$M(r)=1+\frac{\alpha^2}{2}\,(E-V),\qquad M'=-\frac{\alpha^2}{2}V' . \tag{1}$$

We require $M>0$, which holds when $V\le0$ and $E>-2c^2$. With the Pauli matrices $\boldsymbol\sigma$ and $\mathbf p=-i\nabla$, the Dirac equation couples a large two-component spinor $\phi$ to a small one $\chi$:

$$c\,\boldsymbol\sigma\cdot\mathbf p\,\chi=(E-V)\phi,\qquad c\,\boldsymbol\sigma\cdot\mathbf p\,\phi=2c^2M\chi . \tag{2}$$

Let $P(r)$ be $r$ times the radial part of the large component. We shall derive

$$\left[-\frac12P''+\frac{l(l+1)}{2r^2}P+VP\right]-\frac{\alpha^2}{2}(E-V)^2P-\frac{\alpha^2}{4M}V'\left(P'-\frac Pr\right)=EP . \tag{3}$$

The square bracket is the Schrödinger operator acting on $P$. The next two terms are called the mass-velocity term and the Darwin term. In this text the Darwin term is kept for every $l$.

## Route 1: eliminate the small component and average over j

**Separate the angles.** In a central potential write $\phi=(P/r)\,\Omega_{\kappa m}$ and $\chi=i(Q/r)\,\Omega_{-\kappa m}$. The spinor spherical harmonics have the phase convention $\boldsymbol\sigma\cdot\hat{\mathbf r}\,\Omega_{\kappa m}=-\Omega_{-\kappa m}$. They are eigenfunctions of $\boldsymbol\sigma\cdot\mathbf L$, where $\mathbf L$ is the orbital angular momentum, with eigenvalue $-(\kappa+1)$.

| Level | $\kappa$ | Number of states, $2j+1$ |
|---|---|---|
| $j=l-\frac12$ | $l$ | $2l$ |
| $j=l+\frac12$ | $-l-1$ | $2l+2$ |

Equation (2) becomes the radial Dirac pair

$$P'+\frac{\kappa}{r}P=2cMQ,\qquad Q'-\frac{\kappa}{r}Q=-\frac{E-V}{c}P . \tag{4}$$

**Eliminate $Q$.** The first equation gives $Q=(P'+\kappa P/r)/(2cM)$. When we insert this on the left of the second, the two terms in $\kappa P'/r$ cancel:

$$Q'-\frac{\kappa}{r}Q=\frac{1}{2cM}\left[P''-\frac{\kappa(\kappa+1)}{r^2}P-\frac{M'}{M}\left(P'+\frac{\kappa}{r}P\right)\right].$$

Both values of $\kappa$ satisfy $\kappa(\kappa+1)=l(l+1)$. Multiplying the second equation of (4) by $-cM$ therefore gives

$$-\frac12P''+\frac{l(l+1)}{2r^2}P+\frac{M'}{2M}\left(P'+\frac{\kappa}{r}P\right)=M(E-V)P . \tag{5}$$

No approximation has been made in passing from (2) to (5). The two levels differ through a single coefficient, which enters linearly.

**Average the operator.** Hold $E$ and $P$ fixed, and weight each level by its number of states:

$$\langle\kappa\rangle=\frac{2l\cdot l-(2l+2)(l+1)}{4l+2}=-1 . \tag{6}$$

The averaged equation is (5) with $\kappa$ replaced by $-1$. From (1),

$$\frac{M'}{2M}=-\frac{\alpha^2V'}{4M},\qquad M(E-V)=(E-V)+\frac{\alpha^2}{2}(E-V)^2 . \tag{7}$$

Inserting these relations yields (3).

**Identify what was removed.** The operator in (5) exceeds its average by

$$-\frac{\alpha^2V'}{4Mr}(\kappa+1)=\frac{\alpha^2V'}{4Mr}\,\boldsymbol\sigma\cdot\mathbf L , \tag{8}$$

which is the spin–orbit interaction. For $l=0$ there is one level, with $\kappa=-1$, so (3) is then the Dirac equation for the large component.

## Route 2: a variational principle with a spin trace

This route works in three dimensions and uses neither $\kappa$ nor the radial pair (4).

**Write the functional.** At fixed $E$, consider

$$J=\int\left[(V-E)|\phi|^2+2c\,\mathrm{Re}\left(\chi^\dagger\boldsymbol\sigma\cdot\mathbf p\,\phi\right)-2c^2M|\chi|^2\right]d^3r .$$

Varying $\phi^\dagger$, with one integration by parts, gives the first equation of (2). Varying $\chi^\dagger$ gives the second.

**Maximise over $\chi$.** Completing the square turns the terms that contain $\chi$ into

$$\frac{|\boldsymbol\sigma\cdot\mathbf p\,\phi|^2}{2M}-2c^2M\left|\chi-\frac{\boldsymbol\sigma\cdot\mathbf p\,\phi}{2cM}\right|^2 .$$

Because $M>0$, the maximum lies where the last square vanishes. This leaves

$$J=\int\left[\frac{|\boldsymbol\sigma\cdot\mathbf p\,\phi|^2}{2M}+(V-E)|\phi|^2\right]d^3r .$$

**Trace over spin.** Restrict the large component to a product $\phi=\psi(\mathbf r)\,\eta$ of a scalar orbital and a constant unit spinor. The Pauli identity $(\boldsymbol\sigma\cdot\mathbf u)(\boldsymbol\sigma\cdot\mathbf v)=\mathbf u\cdot\mathbf v+i\boldsymbol\sigma\cdot(\mathbf u\times\mathbf v)$ gives

$$|\boldsymbol\sigma\cdot\mathbf p\,\phi|^2=|\nabla\psi|^2+i\,(\eta^\dagger\boldsymbol\sigma\eta)\cdot(\nabla\psi^*\times\nabla\psi).$$

Average over spin up and spin down with the same $\psi$. The Pauli matrices are traceless, so the last term drops out:

$$\bar J=\int\left[\frac{|\nabla\psi|^2}{2M}+(V-E)|\psi|^2\right]d^3r . \tag{9}$$

**Reduce to one dimension.** Put $\psi=(P/r)\,Y_{lm}$, with real $P$ and a normalised spherical harmonic. The squared angular gradient of $Y_{lm}$ integrates to $l(l+1)$ over the unit sphere. With the abbreviation $D=P'-P/r=r\,(P/r)'$,

$$\bar J=\int_0^\infty\left[\frac{D^2}{2M}+\frac{l(l+1)P^2}{2Mr^2}+(V-E)P^2\right]dr . \tag{10}$$

**Vary $P$.** For variations that vanish at both ends, the Euler–Lagrange equation is

$$-\left(\frac DM\right)'-\frac{D}{Mr}+\frac{l(l+1)}{Mr^2}P+2(V-E)P=0 .$$

Direct differentiation shows that $D'+D/r=P''$. Using this and multiplying by $M/2$, we find

$$-\frac12P''+\frac{l(l+1)}{2r^2}P+\frac{M'}{2M}\left(P'-\frac Pr\right)=M(E-V)P .$$

With (7), this is again (3). Here the term $-P/r$ comes from differentiating $P/r$, whereas in Route 1 it came from the weights of the two levels.

## Two consequences

**The Breit–Pauli limit.** To first order in $\alpha^2$, set $M=1$ and evaluate the two corrections in (3) with a real, normalised Schrödinger orbital $\psi_0$. Since $p^2\psi_0=2(E-V)\psi_0$, the mass-velocity term gives $-(\alpha^2/8)\int(p^2\psi_0)^2\,d^3r$. The Darwin term gives, after integration by parts,

$$-\frac{\alpha^2}{4}\int\psi_0\,\nabla V\cdot\nabla\psi_0\,d^3r=\frac{\alpha^2}{8}\int\psi_0^2\,\nabla^2V\,d^3r .$$

These are the spin-free one-electron energy corrections of Breit–Pauli theory.

**Behaviour at a point nucleus.** Let $V\to-Z/r$ as $r\to0$, with $Z\alpha<1$. Then $M'/M\to-1/r$ and $M(E-V)\to(Z\alpha)^2/(2r^2)$. Insert $P\propto r^\gamma$ in (3) and collect the terms in $r^{\gamma-2}$:

$$\gamma(\gamma-1)-l(l+1)+(\gamma-1)+(Z\alpha)^2=0 .$$

Hence

$$\gamma^2=l(l+1)+1-(Z\alpha)^2 . \tag{11}$$

The potential-energy integrand in (10) goes as $r^{2\gamma-1}$, so a finite integral selects the positive root. The same steps applied to (5) give $\gamma_\kappa^2=\kappa^2-(Z\alpha)^2$. Since $\langle\kappa^2\rangle=l(l+1)-\langle\kappa\rangle$, equation (11) is the weighted mean of the squared Dirac exponents.

## Worked example: lead 6p and tungsten 5d

Averaging an operator differs from averaging its eigenvalues. Replace $\kappa$ in (5) by a continuous parameter $k$ at fixed $l$, and assume that the eigenvalue $E(k)$ is analytic. The scalar level is $E(-1)$. The weights give $\langle\kappa+1\rangle=0$ and $\langle(\kappa+1)^2\rangle=l(l+1)$, so the Taylor expansion of the $j$-averaged Dirac level is

$$\bar E=E(-1)+\frac{l(l+1)}{2}\left.\frac{d^2E}{dk^2}\right|_{k=-1}+\dots \tag{12}$$

The two energies thus agree through first order in the spin–orbit term (8).

To evaluate their difference, assume a model with one electron in the unscreened potential $V=-Z/r$. We take the 6p level of lead, $Z$ = 82, and the 5d level of the contact metal tungsten, $Z$ = 74. The results belong to this one-electron model, not to the neutral atoms or the solids.

Define $a=Z\alpha$, $\lambda=\sqrt{-E(2+\alpha^2E)}$, $x=\lambda r$ and $\nu=Z(1+\alpha^2E)/\lambda$. Then

$$E=\frac{1}{\alpha^2}\left(\frac{\nu}{\sqrt{\nu^2+a^2}}-1\right),\qquad 2M(E-V)=\lambda^2\left(-1+\frac{2\nu}{x}+\frac{a^2}{x^2}\right),$$

and $M$ is proportional to $1+B/x$, with $B=\sqrt{\nu^2+a^2}-\nu$. Substituting $P=\sqrt{x+B}\;y$ and $t=\ln x$ removes the first derivative from (5):

$$-\frac{d^2y}{dt^2}+\left[x^2+\left(l+\tfrac12\right)^2-a^2-(k+1)w+\tfrac34w^2\right]y=2\nu x\,y,\qquad w=\frac{B}{x+B}. \tag{13}$$

At fixed $B$ this is a linear eigenproblem for $\nu$, and the level $nl$ is the solution with $n-l-1$ nodes. We solve it in a basis of sinc functions on 70 grid points, with spacing $\Delta$ = 0.2 and first point $t$ = −10. The matrix of $-d^2/dt^2$ has $\pi^2/(3\Delta^2)$ on the diagonal and $2(-1)^s/(s\Delta)^2$ at $s$ places from it.

For $k=\kappa$ the grid reproduces the Dirac–Sommerfeld formula $\nu=n-|\kappa|+\sqrt{\kappa^2-a^2}$ within a relative tolerance of 1 × 10⁻⁵. For $k=-1$ we start from $\nu=n$ and update $B$ until $\nu$ is self-consistent.

| Quantity | Pb 6p model | W 5d model |
|---|---|---|
| Schrödinger level, $-Z^2/(2n^2)$ (eV) | -2541.24 | -2980.19 |
| Dirac level, $j=l-\frac12$ (eV) | -2696.89 | -3043.35 |
| Dirac level, $j=l+\frac12$ (eV) | -2600.67 | -3012.62 |
| Weighted Dirac mean $\bar E$ (eV) | -2632.74 | -3024.91 |
| Scalar level from (3) (eV) | -2626.38 | -3024.57 |
| Scalar level minus $\bar E$ (eV) | 6.36 | 0.34 |
| Exponent $\gamma$ from (11) | 1.63 | 2.59 |

In both cases the scalar level lies between the two Dirac levels and above their weighted mean. It recovers 93.1% of the mean relativistic shift $\bar E+Z^2/(2n^2)$ in the lead model and 99.2% in the tungsten model. By (12), the remainder is of second and higher order in the spin–orbit term.

## What each route assumes

**Both routes** start from the one-electron Dirac equation with a real, static, local, spin-independent potential, no magnetic field and $M>0$. Neither expands in $\alpha$. Both keep $E$ inside $M$, so (3) is nonlinear in its eigenvalue. Equation (11) further assumes a point nucleus with $Z\alpha<1$.

**Route 1** assumes spherical symmetry from its first step, because it labels states by $\kappa$. Its approximation is to give both $j$ levels a common $E$ and $P$, with all $4l+2$ states weighted equally. It supplies the omitted operator (8) explicitly.

**Route 2** assumes that surface terms vanish. Its approximation is the product form $\psi\eta$, with the same orbital for both spin directions. Spherical symmetry first enters at (10), so varying (9) gives

$$-\nabla\cdot\left(\frac{1}{2M}\nabla\psi\right)+V\psi=E\psi$$

for a potential of any shape, including that of a molecule or a crystal defect.

The routes agree for a central potential because both remove $\boldsymbol\sigma\cdot\mathbf L$ by a trace. Route 1 sums over states of definite $j$, Route 2 sums over spin directions, and the trace over a shell is zero in either basis.